# Choosing the face polarization in Poisson solvers for isolated ferroelectric films: test program

```python
"""
Finite-volume electrostatics of an isolated ferroelectric film.

Result under test: one shared normal polarization per cell face makes the
total bound charge of an isolated body vanish. In one dimension the nodal
potential is also exact, wherever polarization jumps lie, if any free charge
sits on nodes or is absorbed into P (as P - sigma in the film), and if
between nodes
    eps_face = h / integral(dz/eps)
    P_face   = eps_face * integral(P/eps dz) / h.

Symbols: z height (nm), h node spacing, P prescribed remanent polarization
(uC/cm2), eps permittivity, phi potential (V), E field (V/nm), D = eps E + P.
sigma is free charge on the bottom surface; the top surface carries -sigma.
EPS0 is the vacuum permittivity in (uC/cm2)/(V/nm). 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge, Boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.spatial import Delaunay

EPS0 = epsilon_0 * 1e9 * 100.0
MV_CM = 10.0
QUANTUM = 2.0 ** -40

# Rough typical film parameters
thickness = np.array([12.0, 8.0])
remanent = np.array([26.0, 24.0])
eps_rel = np.array([100.0, 200.0])
breakdown_rough = 2.0      # MV/cm
gap_rough = 3.0            # eV
pyro_rough = 0.02          # uC/cm2/K, magnitude
temperature = 300.0        # K
temperature_step = 10.0    # K
disc_radius = 1000.0       # nm

jumps = np.array([0.0, thickness[0], thickness.sum()])
eps_regions = EPS0 * np.array([1.0, eps_rel[0], eps_rel[1], 1.0])
P_regions = np.array([0.0, remanent[0], remanent[1], 0.0])
z_low, z_high = -6.0, 26.0


def segment_integral(nodes, region_values):
    """Integrate a piecewise constant function between adjacent nodes."""
    edges = np.concatenate(([-np.inf], jumps, [np.inf]))
    low = np.maximum(nodes[:-1, None], edges[None, :-1])
    high = np.minimum(nodes[1:, None], edges[None, 1:])
    return np.clip(high - low, 0.0, None) @ region_values


def cell_charge(face_polarization):
    """Charge per area of each cell; the outer faces lie in vacuum."""
    return -np.diff(np.concatenate(([0.0], face_polarization, [0.0])))


def solve_potential(resistance, charge):
    """Solve Gauss's law with zero outer flux and the first node grounded."""
    c = 1.0 / resistance
    n = len(c)
    bands = np.zeros((3, n))
    bands[1] = c
    bands[1, :-1] += c[1:]
    bands[0, 1:] = -c[1:]
    bands[2, :-1] = -c[1:]
    return np.concatenate(([0.0], solve_banded((1, 1), bands, charge[1:])))


def solve_averaged(nodes, polarization_regions):
    resistance = segment_integral(nodes, 1.0 / eps_regions)
    P_face = segment_integral(
        nodes, polarization_regions / eps_regions) / resistance
    return resistance, P_face, solve_potential(resistance, cell_charge(P_face))


def layer_potential(z, fields):
    return (-fields[0] * np.clip(z, 0, jumps[1])
            - fields[1] * (np.clip(z, jumps[1], jumps[2]) - jumps[1]))


def sample_faces(nodes):
    middle = 0.5 * (nodes[1:] + nodes[:-1])
    return P_regions[np.searchsorted(jumps, middle)]


# Bare film on an irregular mesh that is not aligned with the jumps
rng = np.random.default_rng(7)
nodes = np.linspace(z_low, z_high, 65)
nodes[1:-1] += rng.uniform(-0.15, 0.15, 63)
h = np.diff(nodes)
resistance, P_face, phi = solve_averaged(nodes, P_regions)
E_bare = -remanent / (EPS0 * eps_rel)
bare_error = np.max(np.abs(phi - layer_potential(nodes, E_bare)))
assert bare_error < 1e-8
V_bare = phi[-1] - phi[0]

# Cancellation of prescribed and total bound charge
float_sum = cell_charge(P_face).sum()
stored = np.round(P_face / QUANTUM) * QUANTUM
fixed_sum = cell_charge(stored).sum()
assert abs(float_sum) < 1e-11 and fixed_sum == 0.0
E_face = -np.diff(phi) / h
P_total_face = P_face + (h / resistance - EPS0) * E_face
q_total = cell_charge(P_total_face)
assert abs(q_total.sum()) < 1e-10

# Physical charge sheets are shared linearly between neighbouring nodes
sheets = EPS0 * np.diff(np.concatenate(([0.0], E_bare, [0.0])))
identity = np.eye(len(nodes))
q_shared = np.array([
    sum(s * np.interp(zj, nodes, row) for s, zj in zip(sheets, jumps))
    for row in identity])
assert np.max(np.abs(q_total - q_shared)) < 1e-8
dipole_true = np.sum((remanent + EPS0 * (eps_rel - 1) * E_bare) * thickness)
assert abs(q_total @ nodes - dipole_true) < 1e-7

# Coulomb potential of the nodal charges, using vacuum permittivity only
coulomb = -np.abs(nodes[:, None] - nodes[None, :]) @ q_total / (2 * EPS0)
coulomb_error = np.max(np.abs(coulomb - coulomb[0] - phi))
assert coulomb_error < 1e-7

# Gradient scheme: leftover charge gives a false vacuum field below the film
P_nodes = P_regions[np.searchsorted(jumps, nodes)]
widths = 0.5 * (np.concatenate(([0.0], h)) + np.concatenate((h, [0.0])))
q_gradient = -widths * np.gradient(P_nodes, nodes)
leftover = q_gradient.sum()
phi_gradient = solve_potential(resistance, q_gradient)
false_field = -(phi_gradient[1] - phi_gradient[0]) / h[0]
assert abs(leftover) > 1e-3
assert abs(false_field + leftover / EPS0) < 1e-7

# Midpoint sampling: voltage error predicted from the short side of each jump
phi_sampled = solve_potential(resistance, cell_charge(sample_faces(nodes)))
predicted_error = 0.0
for j, zj in enumerate(jumps):
    f = np.searchsorted(nodes, zj) - 1
    left, right = zj - nodes[f], nodes[f + 1] - zj
    step = P_regions[j] - P_regions[j + 1]
    if left > right:
        predicted_error += right * step / eps_regions[j + 1]
    else:
        predicted_error -= left * step / eps_regions[j]
sampled_error = phi_sampled[-1] - V_bare
assert abs(sampled_error - predicted_error) < 1e-7
aligned = np.linspace(z_low, z_high, 65)
R_aligned = segment_integral(aligned, 1 / eps_regions)
phi_aligned = solve_potential(R_aligned, cell_charge(sample_faces(aligned)))
aligned_error = np.max(np.abs(
    phi_aligned - layer_potential(aligned, E_bare)))
assert aligned_error < 1e-8

# Mesh study with the jumps at fixed fractions of their segments
mesh_rows = []
for count in (45, 189, 765):
    mesh = np.linspace(z_low, z_high, count + 1)
    R, _, phi_average = solve_averaged(mesh, P_regions)
    phi_middle = solve_potential(R, cell_charge(sample_faces(mesh)))
    V_exact = layer_potential(z_high, E_bare)
    mesh_rows.append((count, mesh[1] - mesh[0], phi_middle[-1] - V_exact,
                      phi_average[-1] - V_exact))
    assert abs(mesh_rows[-1][3]) < 1e-6
scaled = np.array([row[0] * row[2] for row in mesh_rows])
assert np.ptp(scaled) < 1e-5 * abs(scaled[0])

# Graded polarization with a jump: quadrature faces against closed form


def graded(z):
    if z < jumps[0] or z > jumps[2]:
        return 0.0
    return 26.0 - 0.3 * z if z < jumps[1] else 18.0 + 0.2 * z


source = np.zeros(len(h))
for f in range(len(h)):
    inside = jumps[(jumps > nodes[f]) & (jumps < nodes[f + 1])]
    cuts = np.concatenate(([nodes[f]], inside, [nodes[f + 1]]))
    for a, b in zip(cuts[:-1], cuts[1:]):
        permittivity = eps_regions[np.searchsorted(jumps, 0.5 * (a + b))]
        source[f] += quad(graded, a, b)[0] / permittivity
phi_graded = solve_potential(resistance, cell_charge(source / resistance))
u = np.clip(nodes, 0, jumps[1])
v = np.clip(nodes, jumps[1], jumps[2])
phi_closed = ((26 * u - 0.15 * u**2) / eps_regions[1]
              + (18 * (v - 12) + 0.1 * (v**2 - 144)) / eps_regions[2])
graded_error = np.max(np.abs(phi_graded - phi_closed))
assert graded_error < 1e-8

# Cancellation on an irregular triangular mesh
corners = np.array([[0, 0], [1, 0], [0, 1], [1, 1]], dtype=float)
points = np.vstack((corners, rng.uniform(0.01, 0.99, (300, 2))))
triangles = Delaunay(points).simplices


def triangle_charges(polarization):
    """Store one flux per edge and form outward sums for every triangle."""
    fluxes, charges = {}, []
    for triangle in triangles:
        centre = points[triangle].mean(axis=0)
        total = 0.0
        for k in range(3):
            a, b = sorted((int(triangle[k]), int(triangle[(k + 1) % 3])))
            edge = points[b] - points[a]
            normal = np.array([edge[1], -edge[0]])
            middle = 0.5 * (points[a] + points[b])
            if (a, b) not in fluxes:
                flux = polarization(middle) @ normal
                fluxes[a, b] = np.round(flux / QUANTUM) * QUANTUM
            sign = 1.0 if normal @ (middle - centre) > 0 else -1.0
            total -= sign * fluxes[a, b]
        charges.append(total)
    return np.array(charges)


def island(r):
    if not (0.2 < r[0] < 0.8 and 0.3 < r[1] < 0.7):
        return np.zeros(2)
    return np.array([0.4, 1.0]) if r[0] + r[1] < 1 else np.array([-0.7, 0.3])


q_island = triangle_charges(island)
q_open = triangle_charges(lambda r: np.array([1.0 + r[0], 0.0]))
assert q_island.sum() == 0.0 and np.max(np.abs(q_island)) > 0.01
assert abs(q_open.sum() + 1.0) < 1e-8

# Surface charge that removes the voltage, found from the solver itself


def voltage(surface_charge, P_shift=0.0):
    values = P_regions.copy()
    values[1:3] += P_shift - surface_charge
    return solve_averaged(nodes, values)[2][-1]


sigma = brentq(voltage, 0.0, 40.0, xtol=1e-12)
weights = thickness / eps_rel
assert abs(sigma - remanent @ weights / weights.sum()) < 1e-8
E_screened = (sigma - remanent) / (EPS0 * eps_rel)
screened_regions = P_regions.copy()
screened_regions[1:3] -= sigma
phi_screened = solve_averaged(nodes, screened_regions)[2]
assert np.max(np.abs(phi_screened
                     - layer_potential(nodes, E_screened))) < 1e-8
induced = EPS0 * (eps_rel - 1) * E_screened
residual_sheet = EPS0 * (E_screened[1] - E_screened[0])
P_total_layers = remanent + induced
assert abs(P_total_layers[0] - P_total_layers[1] - residual_sheet) < 1e-8

# Nonlinear response: E = -a P + b P^3, matched to remanence and eps_rel
a_well = 1 / (2 * EPS0 * (eps_rel - 1))
b_well = a_well / remanent**2


def polar_branch(layer, field):
    roots = np.roots([b_well[layer], 0, -a_well[layer], -field])
    return np.max(roots.real)


for layer in range(2):
    slope = (polar_branch(layer, 1e-5) - polar_branch(layer, -1e-5)) / 2e-5
    assert abs(slope / (EPS0 * (eps_rel[layer] - 1)) - 1) < 1e-4
    bare_roots = np.roots([b_well[layer], 0, 1 / EPS0 - a_well[layer], 0])
    assert np.max(np.abs(bare_roots.real)) < 1e-8


def displacement_mismatch(E1):
    E2 = -E1 * thickness[0] / thickness[1]
    return (EPS0 * E1 + polar_branch(0, E1)
            - EPS0 * E2 - polar_branch(1, E2))


E1_nonlinear = brentq(displacement_mismatch, -0.03, 0.0, xtol=1e-13)
E2_nonlinear = -E1_nonlinear * thickness[0] / thickness[1]
sigma_nonlinear = EPS0 * E1_nonlinear + polar_branch(0, E1_nonlinear)
nonlinear_shift = E1_nonlinear / E_screened[0] - 1
assert abs(nonlinear_shift) < 0.15
coercive = []
for layer in range(2):
    P_grid = np.linspace(0, remanent[layer], 20001)
    curve = -a_well[layer] * P_grid + b_well[layer] * P_grid**3
    coercive.append(-curve.min())
coercive = np.array(coercive)
assert np.allclose(coercive, 2 * a_well * remanent / (3 * np.sqrt(3)),
                   rtol=1e-6)

# Finite disc and temperature change
distance = nodes[-1] - nodes
disc_field = np.sum(q_total * (1 - distance / np.hypot(
    distance, disc_radius))) / (2 * EPS0)
assert abs(disc_field / (V_bare / (2 * disc_radius)) - 1) < 3e-3
V_heated = voltage(sigma, -pyro_rough * temperature_step)
thermal_voltage = Boltzmann * temperature / elementary_charge
carriers = sigma * 1e-6 / elementary_charge

f = np.searchsorted(nodes, jumps[1]) - 1
print("INPUTS (rough typical values)")
print(f"layer thicknesses: {thickness[0]:.1f}, {thickness[1]:.1f} nm")
print(f"remanent P: {remanent[0]:.1f}, {remanent[1]:.1f} uC/cm2")
print(f"relative permittivities: {eps_rel[0]:.0f}, {eps_rel[1]:.0f}")
print(f"breakdown field, rough: {breakdown_rough:.1f} MV/cm")
print(f"band gap, rough: {gap_rough:.1f} eV")
print(f"eps0: {EPS0:.6f} (uC/cm2)/(V/nm)")
print("BARE FILM, IRREGULAR MESH OF 64 SEGMENTS")
print(f"smallest, largest spacing: {h.min():.3f}, {h.max():.3f} nm")
print(f"fields: {E_bare[0]*MV_CM:.4f}, {E_bare[1]*MV_CM:.4f} MV/cm")
print(f"voltage, top minus bottom: {V_bare:.4f} V")
print(f"largest nodal error: {bare_error:.1e} V")
print(f"Coulomb-sum disagreement: {coulomb_error:.1e} V")
print(f"graded-profile error: {graded_error:.1e} V")
print(f"prescribed bound charge, float sum: {float_sum:.1e} uC/cm2")
print(f"same, fixed binary grid: {fixed_sum:.1f} uC/cm2")
print("total sheets bottom, middle, top: "
      + ", ".join(f"{s:.4f}" for s in sheets) + " uC/cm2")
print(f"nodes around middle jump: {nodes[f]:.4f}, {nodes[f+1]:.4f} nm")
print(f"stored P on that face: {P_face[f]:.4f} uC/cm2")
print(f"total charge on nodes: {q_total[f]:.4f}, {q_total[f+1]:.4f} uC/cm2")
print("FAULTY OR LESS ACCURATE RULES")
print(f"gradient scheme leftover charge: {leftover:.4f} uC/cm2")
print(f"its false vacuum field below the film: {false_field*MV_CM:.3f} MV/cm")
print(f"midpoint sampling voltage error: {sampled_error:.4f} V")
print(f"midpoint error, nodes on jumps: {aligned_error:.1e} V")
for count, spacing, error_middle, error_average in mesh_rows:
    print(f"{count} segments, h={spacing:.4f} nm: midpoint error "
          f"{error_middle:.4f} V, averaged {error_average:.1e} V")
print("TRIANGULAR MESH (unit box, unit polarization scale)")
print(f"triangles: {len(triangles)}")
print(f"island total, largest cell charge: {q_island.sum():.1f}, "
      f"{np.max(np.abs(q_island)):.4f}")
print(f"non-isolated control total: {q_open.sum():.6f}")
print("SCREENED FILM, ZERO VOLTAGE")
print(f"bottom free charge: {sigma:.4f} uC/cm2")
print(f"equivalent carrier density: {carriers:.3e} cm^-2")
print(f"fields: {E_screened[0]*MV_CM:.5f}, {E_screened[1]*MV_CM:.5f} MV/cm")
print(f"voltage magnitude per layer: {abs(E_screened[0])*thickness[0]:.5f} V")
print(f"induced P: {induced[0]:.4f}, {induced[1]:.4f} uC/cm2")
print(f"total P: {P_total_layers[0]:.4f}, {P_total_layers[1]:.4f} uC/cm2")
print(f"remaining middle bound charge: {residual_sheet:.5f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"nonlinear fields: {E1_nonlinear*MV_CM:.5f}, "
      f"{E2_nonlinear*MV_CM:.5f} MV/cm")
print(f"nonlinear surface charge: {sigma_nonlinear:.4f} uC/cm2")
print(f"nonlinear change of fields: {100*nonlinear_shift:.2f} percent")
print(f"double-well coercive fields: {coercive[0]*MV_CM:.3f}, "
      f"{coercive[1]*MV_CM:.3f} MV/cm")
print(f"thermal voltage at {temperature:.0f} K: {thermal_voltage:.5f} V")
print(f"disc radius: {disc_radius:.0f} nm")
print(f"bare disc outside field on axis: {disc_field*MV_CM:.5f} MV/cm")
print(f"pyroelectric magnitude, rough: {pyro_rough:.3f} uC/cm2/K")
print(f"voltage after {temperature_step:.0f} K heating, frozen charge, eps: "
      f"{V_heated:.5f} V")
print("success")
```

It prints:

```
INPUTS (rough typical values)
layer thicknesses: 12.0, 8.0 nm
remanent P: 26.0, 24.0 uC/cm2
relative permittivities: 100, 200
breakdown field, rough: 2.0 MV/cm
band gap, rough: 3.0 eV
eps0: 0.885419 (uC/cm2)/(V/nm)
BARE FILM, IRREGULAR MESH OF 64 SEGMENTS
smallest, largest spacing: 0.240, 0.748 nm
fields: -2.9365, -1.3553 MV/cm
voltage, top minus bottom: 4.6080 V
largest nodal error: 3.1e-12 V
Coulomb-sum disagreement: 1.4e-11 V
graded-profile error: 2.9e-12 V
prescribed bound charge, float sum: 0.0e+00 uC/cm2
same, fixed binary grid: 0.0 uC/cm2
total sheets bottom, middle, top: -0.2600, 0.1400, 0.1200 uC/cm2
nodes around middle jump: 11.9102, 12.4609 nm
stored P on that face: 24.5609 uC/cm2
total charge on nodes: 0.1172, 0.0228 uC/cm2
FAULTY OR LESS ACCURATE RULES
gradient scheme leftover charge: -11.9339 uC/cm2
its false vacuum field below the film: 134.782 MV/cm
midpoint sampling voltage error: 2.7483 V
midpoint error, nodes on jumps: 2.3e-12 V
45 segments, h=0.7111 nm: midpoint error 17.5636 V, averaged -4.1e-12 V
189 segments, h=0.1693 nm: midpoint error 4.1818 V, averaged -1.3e-10 V
765 segments, h=0.0418 nm: midpoint error 1.0332 V, averaged 3.2e-10 V
TRIANGULAR MESH (unit box, unit polarization scale)
triangles: 602
island total, largest cell charge: 0.0, 0.1271
non-isolated control total: -1.000000
SCREENED FILM, ZERO VOLTAGE
bottom free charge: 25.5000 uC/cm2
equivalent carrier density: 1.592e+14 cm^-2
fields: -0.05647, 0.08471 MV/cm
voltage magnitude per layer: 0.06776 V
induced P: -0.4950, 1.4925 uC/cm2
total P: 25.5050, 25.4925 uC/cm2
remaining middle bound charge: 0.01250 uC/cm2
NEGLECTED EFFECTS
nonlinear fields: -0.05976, 0.08964 MV/cm
nonlinear surface charge: 25.4541 uC/cm2
nonlinear change of fields: 5.83 percent
double-well coercive fields: 0.571, 0.262 MV/cm
thermal voltage at 300 K: 0.02585 V
disc radius: 1000 nm
bare disc outside field on axis: 0.02303 MV/cm
pyroelectric magnitude, rough: 0.020 uC/cm2/K
voltage after 10 K heating, frozen charge, eps: -0.03614 V
success
```
